# Convergence rates of partial-wave increments in second-order pair energies, part 3

The problem is to test, by direct computation, the predicted decay of the increments $E_l$ of the second-order energy $E_2$ of an electron pair. Hartree atomic units are used; $g=1/r_{12}$, $H_0=h(1)+h(2)$, $h=-\tfrac12\nabla^2+V(r)$. For ions of nuclear charge $Z$, scaling $\mathbf r_i\to\mathbf r_i/Z$ gives $V=-1/r$ and $E=Z^2E_0+ZE_1+E_2+\dots$. $\Phi$ is the zeroth-order function, with angular momentum $L$; $\psi_1$ is first-order; $\mathcal P_l$ projects on $\max(l_1,l_2)=l$; $G=(H_0-E_0)^{-1}$.

$$E_l=\langle g\Phi|\mathcal P_l|\psi_1\rangle=-\langle g\Phi|\mathcal P_lG\,\mathcal P_l|g\Phi\rangle,\qquad \lambda=l+\tfrac12. \tag{1}$$

$$E_l=B_l-\langle g\Phi|\mathcal P_lG|g\tilde\Phi\rangle,\qquad B_l=c_m\langle g\Phi|\mathcal P_l|r\Phi\rangle. \tag{5}$$

Here $B_l$ is the cusp estimate, $c_m=1/(2m+2)$, $\tilde\Phi=\Phi-2c_m(1+\mathbf r\cdot\nabla_r)\Phi$.

Let $\mathbf R=\tfrac12(\mathbf r_1+\mathbf r_2)$, $\mathbf r=\mathbf r_1-\mathbf r_2=(x,y,z)$, $z$ along $\mathbf R$, $\boldsymbol\rho=(x,y)$, $r=r_{12}$. The lowest Taylor term of $\Phi$ in $\mathbf r$ is $H_0=\Phi(\mathbf R,\mathbf R)$ for natural-parity [$(-1)^L$] singlets ($m=0$), $H_1=\mathbf a_\perp\cdot\boldsymbol\rho+a_\parallel z$ for triplets ($m=1$), $H_2=2z\,\mathbf b\cdot\boldsymbol\rho+\alpha(x^2-y^2)+2\beta xy$ for unnatural singlets ($m=2$).

With $\mathbf n_i=\mathbf r_i/r_i$, $t=\mathbf n_1\cdot\mathbf n_2$, $\xi=\ln(r_1/r_2)$, $s=\sqrt{r_1r_2}$, $\kappa=k+\tfrac12$, $D_a=q^2+a^2$, $g=\sum_kg_kP_k(t)$, $r=\sum_kd_kP_k(t)$, $g_k=e^{-\kappa|\xi|}/s$, the Fourier transforms in $\xi$ are

$$\frac{sg_k}{2\kappa}\to\frac1{D_\kappa},\qquad\frac{d_k}{2\kappa s}\to\frac1{2\kappa}\Big[\frac1{D_{\kappa+1}}-\frac1{D_{\kappa-1}}\Big]=-\frac{2}{D_{\kappa+1}D_{\kappa-1}}, \tag{8}$$

$I_a=\int_{-\infty}^\infty(1+q^2)^{-a}dq$: $I_3=\frac{3\pi}8$, $I_4=\frac{5\pi}{16}$, $I_5=\frac{35\pi}{128}$.

For two $s$ orbitals, $\Phi=f(r_1,r_2)$, $a_\parallel=\partial_1f(R,R)$, $P_l(t)$ has squared norm $16\pi^2/(2\lambda)$, and $B_l\sim c_m\sum_n\Psi_n\mu_n$, where $\Psi(\xi)=16\pi^2\int_0^\infty s^5f^2ds=\sum_n\Psi_n\xi^{2n}$, $\mu_0=-3/[(\lambda^2-1)(4\lambda^2-1)]$, $\mu_1\to-\frac5{8\lambda^6}$. Singlet, then triplet:

$$B_l\to-\frac{6\pi^2}{\lambda^4}\int R^5f^2dR=-\frac{3\pi}{2\lambda^4}\int d^3R\,R^3|H_0|^2. \tag{9}$$

$$B_l\to-\frac{5\pi^2}{2\lambda^6}\int R^7a_\parallel^2dR=-\frac{5\pi}{8\lambda^6}\int d^3R\,R^5|a_\parallel|^2. \tag{10}$$

$$\mathbf r\cdot\nabla_rf=\tfrac12[(r_1-r_2t)\partial_1f+(r_2-r_1t)\partial_2f], \tag{11}$$

For $pp'$, $L=1$, $\Phi=(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\;F(r_1,r_2)$, $\mathbf e$ a fixed unit vector, $F'=\partial_\xi F$ at $\xi=0$; the angular function $(\mathbf n_1\times\mathbf n_2)\cdot\mathbf e\,P_l'(t)$ has squared norm $\frac{8\pi^2}3\nu_l$, $\nu_l=\frac{2l(l+1)}{2l+1}$. Triplet, then singlet:

$$B_l\to-\frac{35}{16\lambda^6}\,\frac{8\pi^2}3\int R^5F^2dR=-\frac{35\pi}{16\lambda^6}\int d^3R\,R^5|\mathbf a_\perp|^2. \tag{12}$$

$$B_l\to-\frac{21}{8\lambda^8}\,\frac{8\pi^2}3\int R^5F'^2dR=-\frac{21\pi}{2\lambda^8}\int d^3R\,R^7|\mathbf b|^2. \tag{13}$$

In general $E_l=-C\lambda^{-p}[1+O(1/\lambda)]$, $p=2m+4$, with

$$m=0:\quad C=\frac{3\pi}2\int d^3R\,R^3|\Phi(\mathbf R,\mathbf R)|^2,$$
$$m=1:\quad C=\int d^3R\,R^5\Big[\frac{35\pi}{16}|\mathbf a_\perp|^2+\frac{5\pi}8|a_\parallel|^2\Big],$$
$$m=2:\quad C=\int d^3R\,R^7\Big[\frac{21\pi}2|\mathbf b|^2+\frac{231\pi}8(|\alpha|^2+|\beta|^2)\Big], \tag{16}$$

evaluated by averaging over $M$ with $\mathbf R$ on the quantization axis. Beyond a cutoff $L_{\max}$,

$$\sum_{l>L_{\max}}E_l\approx-\frac{C}{(p-1)(L_{\max}+1)^{p-1}}, \tag{17}$$

## 12. Computing $E_l$ directly

An independent evaluation of (1) uses no cusp information. For a configuration $(l_1l_2;L)$ and a ket $(l_al_b;L)$ with reduced radial functions $P_a(r_1)P_b(r_2)$, the addition theorem $P_k(t)=\mathbf C^k(1)\cdot\mathbf C^k(2)$ gives the radial source $\sum_k\mathcal A_k\,g_k\,P_aP_b$ with the standard recoupling factor

$$\mathcal A_k=(-1)^{l_a+l_2+L}\begin{Bmatrix}L&l_2&l_1\\k&l_a&l_b\end{Bmatrix}\langle l_1\|C^k\|l_a\rangle\langle l_2\|C^k\|l_b\rangle,$$

$$\langle l\|C^k\|l'\rangle=(-1)^l\sqrt{(2l+1)(2l'+1)}\begin{pmatrix}l&k&l'\\0&0&0\end{pmatrix}.$$

Exchanging the electrons in $|ab;L\rangle$ gives $(-1)^{l_a+l_b-L}|ba;L\rangle$, by the symmetry of the Clebsch-Gordan coefficients, so $\Phi=2^{-1/2}[\,|ab\rangle\pm(-1)^{l_a+l_b-L}|ba\rangle]$ for singlet and triplet when $a\ne b$. The fast rates come from two cancellations: between terms of different $k$, through the relative signs of the $\mathcal A_k$ (the angular node of Section 7), and between the direct and the exchanged ket (the radial node of Sections 6 and 7). In a triplet such as $1s3d\ ^3D$, where each ket has a single $k$ in a given configuration, the second cancellation produces the angular node as well. For $1s2s\ ^3S$ only $k=l$ occurs, and the second cancellation acts alone. For $pp'$ and $L=1$, Section 7 requires $|\mathcal A_{l-1}|=\sqrt{\nu_l/\nu_1}/(2l-1)$ and $\mathcal A_{l+1}/\mathcal A_{l-1}=-(2l-1)/(2l+3)$; the program tests both at $l=9$.

For the radial operator put $u=r^{1/2}w(X)$ with $X=\ln r$. Then $u''=r^{-3/2}(w_{XX}-\tfrac14w)$, and

$$\int u\Big[-\tfrac12u''+\frac{l(l+1)}{2r^2}u-\frac{u}{r}\Big]dr=\int\Big[\tfrac12w(-\partial_X^2+\lambda^2)w-rw^2\Big]dX,\qquad\int u^2dr=\int r^2w^2dX .$$

On a uniform grid of step $h$ the vector $v_i=u(r_i)\sqrt{r_ih}=r_iw_i\sqrt h$ has the ordinary norm, and $h_l=\tfrac12r_i^{-1}(T+\lambda^2)_{ij}r_j^{-1}-\delta_{ij}/r_i$, where $T_{ii}=\pi^2/3h^2$ and $T_{ij}=2(-1)^{i-j}/[h^2(i-j)^2]$ are the Fourier coefficients of $q^2$ on the band $|q|<\pi/h$. The source matrix is $S_{ij}=h\sum_k\mathcal A_kP_a(r_i)P_b(r_j)\Gamma_\kappa(i-j)$, since $\sqrt{r_ir_j}$ cancels the $1/s$ in $g_k$. With eigenvalues $\epsilon$ and eigenvector matrices $U$ of $h_{l_1}$ and $h_{l_2}$, the contribution is $-\sum_{\mu\nu}(U_1^TSU_2)_{\mu\nu}^2/(\epsilon_\mu+\epsilon_\nu-E_0)$.

The kernel $\Gamma_\kappa$ should not be the sampled $e^{-\kappa h|i-j|}$. Sampling replaces $2\kappa/D_\kappa$ by its sum over shifts $2\pi n/h$, which at $q=0$ adds $2\sum_{n\ge1}2\kappa h^2/(2\pi n)^2=\kappa h^2/6$, an error of $(\kappa h)^2/12$ relative to $2/\kappa$. The program uses instead the inverse transform of $2\kappa/D_\kappa$ restricted to the band. The loss is then the part of the $q$ integral beyond the cutoff. With $h=\pi/(K\lambda)$ and $m=0$ it is $2\int_K^\infty q^{-6}dq/I_3=16/(15\pi K^5)$ relative to $E_l$, which is $1.0\times10^{-5}$ for the value $K=8$ used. The program tests the grid on the $2p$ eigenvalue, on the Slater integral $F^2(2p,2p)$ against quadrature, and by repeating $l=20$ with $K=11$. The estimate $B_l$ is $c_m\sum_{ij}S_{ij}S^{(r)}_{ij}$, where $S^{(r)}$ is built from $d_k$.

## 13. Worked example: the $1/Z$ expansion of two-electron ions

Here $V=-1/r$, lengths are in scaled units and the energies $E_l$, being parts of $E_2$, are in hartree for every $Z$. The radial functions are $R_{21}=re^{-r/2}/(2\sqrt6)$, $R_{31}=\frac8{27\sqrt6}r(1-\frac r6)e^{-r/3}$ and $R_{32}=\frac4{81\sqrt{30}}r^2e^{-r/3}$. The program and its output follow this text.

**The coefficients.** For $1s^2\ ^1S$, $f=e^{-r_1-r_2}/\pi$, and (9) gives $dC/dR=6R^5e^{-4R}$ and $C=6\cdot5!/4^6=45/256=0.1757812$.

For $1s2s\ ^3S$, take $\phi_1=e^{-r}/\sqrt\pi$ and $\phi_2=(1-\frac r2)e^{-r/2}/\sqrt{8\pi}$. Then $\phi_1'\phi_2-\phi_2'\phi_1=[-(1-\frac r2)-(-1+\frac r4)]e^{-3r/2}/(\sqrt8\pi)=\frac r4e^{-3r/2}/(\sqrt8\pi)$, and $a_\parallel$ is this divided by $\sqrt2$, namely $Re^{-3R/2}/(16\pi)$. From (10), $dC/dR=\frac{5}{512}R^9e^{-3R}$ and $C=5\cdot9!/(512\cdot3^{10})=175/2916=0.0600137$.

For $2p^2\ ^3P^e$, $F=NR_{21}(r_1)R_{21}(r_2)$ with $N^2\frac{8\pi^2}3\nu_1=1$ and $\nu_1=\frac43$, so $N^2\frac{8\pi^2}3=\frac34$. From (12), $dC/dR=\frac{35}{16}\cdot\frac34\cdot\frac{R^9e^{-2R}}{576}=\frac{35}{12288}R^9e^{-2R}$ and $C=35\cdot9!/(12288\cdot2^{10})=33075/32768=1.009369$.

For $2p3p\ ^1P^e$, $F=N[R_{21}(r_1)R_{31}(r_2)-R_{31}(r_1)R_{21}(r_2)]/\sqrt2$. With $\partial_\xi=\tfrac12(r_1\partial_1-r_2\partial_2)$, $F'=NR\,(R_{21}'R_{31}-R_{31}'R_{21})/\sqrt2$. The product of the normalization constants is $2/81$, and the bracket of the Wronskian is $-\tfrac12(1-\frac r6)+\frac16+\frac13(1-\frac r6)=\frac r{36}$, so the Wronskian is $r^3e^{-5r/6}/1458$. From (13), $dC/dR=\frac{21}8\cdot\frac34\cdot\frac12\cdot R^{13}e^{-5R/3}/1458^2=7R^{13}e^{-5R/3}/15116544$ and $C=7\cdot13!\,(3/5)^{14}/15116544=2.259661$.

For $2p3d\ ^1D^o$, represent the multiplet by the symmetric part $T_{ij}$ of $(\mathbf r_1\times\mathbf r_2)_i[\mathbf r_2u(r_1)v(r_2)-\mathbf r_1v(r_1)u(r_2)]_j$ with $u=R_{21}/r$ and $v=R_{32}/r^2$. It is traceless and symmetric under exchange; the first piece is linear in $\mathbf r_1$, and quadratic and harmonic in $\mathbf r_2$, since its Laplacian is antisymmetric in $ij$. For that piece $\sum_{ij}T_{ij}^2=\tfrac12(1-t^2)R_{21}^2R_{32}^2$, which integrates to $16\pi^2/3$; the two pieces are orthogonal, so the average of $|\Phi_M|^2$ over $M$ is $\frac3{32\pi^2}\sum_{ij}T_{ij}^2$. Near coalescence $\mathbf r\times\mathbf R=R(y,-x,0)$. With $u'v-uv'=(-\frac12+\frac13)uv$, the difference $u(r_1)v(r_2)-v(r_1)u(r_2)\approx-\frac z6uv$, and the vector in brackets is $-uv[\boldsymbol\rho+\hat{\mathbf z}z(1+\frac R6)]$. In units of $Ruv$: $T_{xx}=-T_{yy}=-xy$ have $|\beta|=\frac12$, and $T_{xy}=T_{yx}=\frac12(x^2-y^2)$ have $|\alpha|=\frac12$, a total of $1$; the four components $T_{xz},T_{zx},T_{yz},T_{zy}$ have $|\mathbf b|=\frac14(1+\frac R6)$, a total of $\frac14(1+\frac R6)^2$. Hence

$$\frac{dC}{dR}=4\pi R^9\frac3{32\pi^2}R^2u^2v^2\frac{21\pi}8\Big[11+\frac{(R+6)^2}{36}\Big]=\frac{7R^{11}(R^2+12R+432)}{75582720}e^{-5R/3},$$

using $u^2v^2=\frac1{24}\cdot\frac8{98415}e^{-5R/3}$. The integral is $C=4.623615$. Under the weight $R^{11}e^{-5R/3}$ the means are $\langle R\rangle=12\cdot0.6=7.2$ and $\langle R^2\rangle=12\cdot13\cdot0.36=56.16$, so the $\alpha,\beta$ term supplies $396/(56.16+86.4+432)=0.6892$ of $C$. The fifth constant thus controls more than two thirds of this coefficient.

**The computed increments.** They were obtained for $l=20,28,36,46,58$. For $1s^2$ at $l=20$, $E_l=-9.923627\times10^{-7}$ hartree and $20.5^4=176610$, so $-E_l\lambda^4=0.175261$ and the ratio to $C$ is $0.99704$. The local exponent between the last two points is $\ln(3.757557/1.500328)/\ln(58.5/46.5)=3.999$. The table lists $-E_l\lambda^p/C$ at both ends, the local exponent, and $C$ in hartree extrapolated from the five points (cubic in $\lambda^{-2}$ for the first four states, quartic in $\lambda^{-1}$ for the last).

| state | $l=20$ | $l=58$ | exponent | $C$ extrap. |
|---|---|---|---|---|
| $1s^2\ ^1S$ | 0.99704 | 0.99963 | 3.999 | 0.175779 |
| $1s2s\ ^3S$ | 0.98829 | 0.99854 | 5.996 | 0.0600137 |
| $2p^2\ ^3P^e$ | 1.00395 | 1.00048 | 6.001 | 1.00937 |
| $2p3p\ ^1P^e$ | 0.99122 | 0.99889 | 7.997 | 2.25966 |
| $2p3d\ ^1D^o$ | 1.01580 | 1.00185 | 8.005 | 4.62362 |

The program asserts the exponents within $0.2$, and the extrapolated $C$ and the extrapolated ratio $E_l/B_l$ within a relative $10^{-3}$ ($3\times10^{-3}$ for $^1D^o$). The ratio $E_l/B_l$ extrapolates to $1.00000$ for all five states, which tests $c_m$: a coefficient $\frac12$ would give $\frac12$ for the triplets and $\frac13$ for the unnatural singlets. The $2p^2\ ^3P^e$ state, of unnatural parity, has exponent $6$. The extrapolated $C$ agrees with (16) within one unit of the last printed digit except for $1s^2$, where it is lower by about $1\times10^{-5}$ relative to $C$; this has the sign and size of the band-limit loss $16/(15\pi K^5)$ of Section 12.

**The next term for $1s^2$.** It can be derived, and it accounts for the first row. Here $r_1+r_2=2s\cosh(\xi/2)$, so $\Psi\propto\cosh^{-6}(\xi/2)=1-\frac34\xi^2+\dots$. With $\mu_0=-\frac34\lambda^{-4}(1+\frac54\lambda^{-2})$ and $\mu_1=-\frac58\lambda^{-6}$, $B_l=-C\lambda^{-4}(1+\frac54\lambda^{-2}-\frac58\lambda^{-2})=-C\lambda^{-4}(1+\frac58\lambda^{-2})$. For the second term of (5), (11) with $\partial_1f=\partial_2f=-f$ gives $\tilde\Phi=\tfrac12(r_1+r_2)(1-t)f$, and $1-t=[r^2-(r_1-r_2)^2]/(2s^2)$. The coefficient of $P_l$ in $g\tilde\Phi$ is then $\tfrac12f[d_l/s-\xi^2sg_l]$ at leading order. By (8), with $D=D_\lambda$, $d_l/s\to-4\lambda/D^2$ and $-\xi^2sg_l\to\partial_q^2(2\lambda/D)=-4\lambda/D^2+16\lambda q^2/D^3$, so half the sum is $-4\lambda/D^2+8\lambda q^2/D^3$. By Section 12 each electron contributes $\tfrac12(q^2+\lambda^2)/s^2$ at leading order, so $G\to s^2/D$. Therefore

$$E_l-B_l\approx-\frac{16\pi^2}{2\lambda}\int s^6f^2ds\int\frac{dq}{2\pi}\frac{2\lambda}{D^2}\Big[-\frac{4\lambda}{D^2}+\frac{8\lambda q^2}{D^3}\Big]=-\frac{16\pi^2}{\lambda^6}\,\frac{4I_4-8I_5}{2\pi}\int s^6f^2ds .$$

Since $4I_4-8I_5=-\frac{15\pi}{16}$, the factor is $+\frac{15}{32}$. Dividing by the leading term $-\frac38\,16\pi^2\lambda^{-4}\int s^5f^2ds$, with $\int s^6e^{-4s}ds/\int s^5e^{-4s}ds=\frac64$, gives $-\frac{15}{32}\cdot\frac83\cdot\frac32\lambda^{-2}=-\frac{15}8\lambda^{-2}$. Thus $E_l/B_l\approx1-\frac{15}8\lambda^{-2}$ and $E_l=-\frac{45}{256}\lambda^{-4}[1-\frac54\lambda^{-2}+\dots]$. At $l=20$, $\lambda^2=420.25$, and these give $0.99554$ and $0.99703$ against the printed $0.99556$ and $0.99704$.

**The variable for $^1D^o$.** The configurations are $(l-1,l)$ and $(l,l-1)$, and the last row of the table uses $\bar\lambda=(l_1+l_2+1)/2=l$. The deviations times $\bar\lambda^2$ are $0.01580\cdot400=6.3$ at $l=20$ and $0.00185\cdot3364=6.2$ at $l=58$, so in this variable the output shows a correction of order $\bar\lambda^{-2}$, better than the $O(1/\lambda)$ that Section 8 guarantees. That the mean $(l_1+l_2+1)/2$ removes the linear term for all states is a conjecture here. In terms of $\lambda=l+\frac12$ the linear term is present, $l^{-8}=\lambda^{-8}(1+4/\lambda+\dots)$, and the ratio at $l=20$ becomes $1.0158\cdot(20.5/20)^8=1.24$. For this state a fit in $\lambda=l+\frac12$ therefore needs a term in $1/\lambda$, while in $\bar\lambda$ the output shows none.

**Tails beyond $l=20$.** Equation (17) gives $-0.1757812/(3\cdot21^3)=-6.3\times10^{-6}$ hartree $=-1.4$ cm$^{-1}$ for $1s^2$; $-0.0600137/(5\cdot21^5)=-2.9\times10^{-9}$ hartree $=-6.5\times10^{-4}$ cm$^{-1}$ for $1s2s\ ^3S$; $-1.009369/(5\cdot21^5)=-4.9\times10^{-8}$ hartree $=-1.1\times10^{-2}$ cm$^{-1}$ for $2p^2\ ^3P^e$; $-2.259661/(7\cdot21^7)=-1.8\times10^{-10}$ hartree $=-3.9\times10^{-5}$ cm$^{-1}$ for $2p3p\ ^1P^e$; and, with $L_{\max}+\frac12$ in place of $L_{\max}+1$ because the variable is $l$, $-4.623615/(7\cdot20.5^7)=-4.3\times10^{-10}$ hartree $=-9.5\times10^{-5}$ cm$^{-1}$ for $2p3d\ ^1D^o$. These are leading-order values; the next terms change them by up to about one per cent, which can alter the second figure. The program tests that the integral in (17) reproduces the sum of the leading law within one per cent, and the leading law itself differs from the computed increments, relative to the law, by $0.3$ to $1.6$ per cent at $l=20$ and by less at each higher $l$ computed.

## Computed values

```
cusp coefficients c_0, c_1, c_2 = [1/2, 1/4, 1/6]
lam^2[P_l-J0] at lam*theta=3, l=20, 40: -0.2378 -0.2375
constants/pi (s, perp, par, b, ab): [3/2, 35/16, 5/8, 21/2, 231/8]
moment limits (S x^0, S x^2, Pe x^0, Pe x^2): [-3/4, -5/8, -35/4, -63/4]
1s2 1S: m=0, E0=-1.000000 Eh (scaled), C=45/256=0.1757812 Eh
 dC/dR = 6*R**5 * exp(-4 R) Eh/bohr
 l=20 lam=20.5 E_l=-9.923627e-07 Eh, -E_l lam^4/C=0.99704, E_l/cusp est.=0.99556
 l=28 lam=28.5 E_l=-2.660253e-07 Eh, -E_l lam^4/C=0.99846, E_l/cusp est.=0.99770
 l=36 lam=36.5 E_l=-9.894416e-08 Eh, -E_l lam^4/C=0.99905, E_l/cusp est.=0.99860
 l=46 lam=46.5 E_l=-3.757557e-08 Eh, -E_l lam^4/C=0.99941, E_l/cusp est.=0.99913
 l=58 lam=58.5 E_l=-1.500328e-08 Eh, -E_l lam^4/C=0.99963, E_l/cusp est.=0.99945
 exponent(46,58)=3.999, C extrap.=0.175779 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -6.3269e-06 Eh = -1.3886e+00 cm^-1
1s2s 3S: m=1, E0=-0.625000 Eh (scaled), C=175/2916=0.06001372 Eh
 dC/dR = 5*R**9/512 * exp(-3 R) Eh/bohr
 l=20 lam=20.5 E_l=-7.991171e-10 Eh, -E_l lam^6/C=0.98829, E_l/cusp est.=0.98716
 l=28 lam=28.5 E_l=-1.113062e-10 Eh, -E_l lam^6/C=0.99389, E_l/cusp est.=0.99330
 l=36 lam=36.5 E_l=-2.528521e-11 Eh, -E_l lam^6/C=0.99626, E_l/cusp est.=0.99590
 l=46 lam=46.5 E_l=-5.922825e-12 Eh, -E_l lam^6/C=0.99769, E_l/cusp est.=0.99747
 l=58 lam=58.5 E_l=-1.495135e-12 Eh, -E_l lam^6/C=0.99854, E_l/cusp est.=0.99840
 exponent(46,58)=5.996, C extrap.=0.0600137 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -2.9389e-09 Eh = -6.4501e-04 cm^-1
2p2 3Pe: m=1, E0=-0.250000 Eh (scaled), C=33075/32768=1.009369 Eh
 dC/dR = 35*R**9/12288 * exp(-2 R) Eh/bohr
 l=20 lam=20.5 E_l=-1.365329e-08 Eh, -E_l lam^6/C=1.00395, E_l/cusp est.=0.99201
 l=28 lam=28.5 E_l=-1.887374e-09 Eh, -E_l lam^6/C=1.00202, E_l/cusp est.=0.99586
 l=36 lam=36.5 E_l=-4.273912e-10 Eh, -E_l lam^6/C=1.00123, E_l/cusp est.=0.99747
 l=46 lam=46.5 E_l=-9.992169e-11 Eh, -E_l lam^6/C=1.00075, E_l/cusp est.=0.99844
 l=58 lam=58.5 E_l=-2.519541e-11 Eh, -E_l lam^6/C=1.00048, E_l/cusp est.=0.99901
 exponent(46,58)=6.001, C extrap.=1.00937 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -4.9429e-08 Eh = -1.0848e-02 cm^-1
2p3p 1Pe: m=2, E0=-0.180556 Eh (scaled), C=551675124/244140625=2.259661 Eh
 dC/dR = 7*R**13/15116544 * exp(-5/3 R) Eh/bohr
 l=20 lam=20.5 E_l=-7.180931e-11 Eh, -E_l lam^8/C=0.99122, E_l/cusp est.=0.98176
 l=28 lam=28.5 E_l=-5.167401e-12 Eh, -E_l lam^8/C=0.99538, E_l/cusp est.=0.99046
 l=36 lam=36.5 E_l=-7.152631e-13 Eh, -E_l lam^8/C=0.99716, E_l/cusp est.=0.99416
 l=46 lam=46.5 E_l=-1.031944e-13 Eh, -E_l lam^8/C=0.99824, E_l/cusp est.=0.99639
 l=58 lam=58.5 E_l=-1.645557e-14 Eh, -E_l lam^8/C=0.99889, E_l/cusp est.=0.99772
 exponent(46,58)=7.997, C extrap.=2.25966 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -1.7923e-10 Eh = -3.9336e-05 cm^-1
2p3d 1Do: m=2, E0=-0.180556 Eh (scaled), C=5644060884/1220703125=4.623615 Eh
 dC/dR = 7*R**11*(R**2 + 12*R + 432)/75582720 * exp(-5/3 R) Eh/bohr
 l=20 lam=20.0 E_l=-1.834641e-10 Eh, -E_l lam^8/C=1.01580, E_l/cusp est.=0.98632
 l=28 lam=28.0 E_l=-1.233613e-11 Eh, -E_l lam^8/C=1.00800, E_l/cusp est.=0.99300
 l=36 lam=36.0 E_l=-1.646844e-12 Eh, -E_l lam^8/C=1.00483, E_l/cusp est.=0.99576
 l=46 lam=46.0 E_l=-2.313122e-13 Eh, -E_l lam^8/C=1.00295, E_l/cusp est.=0.99740
 l=58 lam=58.0 E_l=-3.617113e-14 Eh, -E_l lam^8/C=1.00185, E_l/cusp est.=0.99836
 exponent(46,58)=8.005, C extrap.=4.62362 Eh, cusp ratio extrap.=1.00000
 leading tail l>20: -4.3412e-10 Eh = -9.5278e-05 cm^-1
 share of the (al,be) term in C = 0.6892
```
